**Growth strain and viscous relaxation in planar silicon oxidation**

The program examines how a volume ratio J = 2.265 can be accommodated without storing the isotropic misfit elastically. For in-plane growth strain g, the birth compression, as Kirchhoff stress, is p₀ = Mg, where M is the biaxial modulus; Eyring flow then gives tanh(p/2p_c) = tanh(p₀/2p_c) exp(−t/τ), with stress scale p_c, layer age t and relaxation time τ. It asserts agreement between this law and a three-dimensional tensor flow calculation, and between the film-average formula and numerical quadrature. It also asserts that a free surface lets the stress relax and the thickness ratio approach J, whereas locking all directions leaves a Kirchhoff pressure K ln J, where K is the bulk modulus; the true pressure is J times larger, about 65 GPa. With isotropic birth, the mean compression is 0.50 GPa at 1273 K and 2.10 GPa at 1073 K for the same oxidation time. With an assumed in-plane birth strain of 0.4%, the corresponding values are 0.23 and 0.34 GPa. The output also gives the sensitivity to viscosity and activation volume, and the sizes of cooling stress, slowing growth and wafer compliance.

## Check in Python

```python
# Result under test: planar oxidation with volume ratio J need not store the
# isotropic linear misfit elastically. A laterally locked film with a free
# surface has birth compression p0 = M*g and relaxes according to
#   tanh(p/(2*pc)) = tanh(p0/(2*pc))*exp(-t/tau),
#   M = E/(1-nu), tau = 6*eta0/M, pc = 4*k*T/V.
# g: in-plane logarithmic growth strain; E, nu: Young modulus, Poisson ratio;
# eta0: low-stress viscosity; V: activation volume; T: temperature;
# p: in-plane compression (positive), as Kirchhoff stress.
# SI units are used internally.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import spence

GPA = 1e9
NM = 1e-9

# Rough typical inputs for wet thermal silica
young, poisson = 70 * GPA, 0.17
oxide_density, oxide_molar_mass = 2200.0, 0.06008
activation_volume = 0.30e-27
temp_hot, temp_cool = 1273.15, 1073.15
eta_hot, flow_energy_ev = 1e14, 5.0
thickness = 500 * NM
growth_A, growth_B = 230 * NM, 80 * NM**2
small_birth_strain = 0.004
expansion_difference, room_temp = 3.0e-6, 298.15
wafer_modulus, wafer_thickness = 180 * GPA, 725e-6

biaxial = young / (1 - poisson)
shear_modulus = young / (2 * (1 + poisson))
bulk_modulus = young / (3 * (1 - 2 * poisson))
lattice = const.physical_constants['lattice parameter of silicon'][0]
silicon_volume = lattice**3 / 8
oxide_volume = oxide_molar_mass / (oxide_density * const.N_A)
J = oxide_volume / silicon_volume
iso_strain = np.log(J) / 3
molar_si = const.physical_constants['molar volume of silicon'][0]
assert abs(J / (oxide_molar_mass / oxide_density / molar_si) - 1) < 1e-5


def critical_stress(temp, volume=activation_volume):
    return 4 * const.k * temp / volume


def relaxed_stress(t, p0, pc, tau):
    """Closed relaxation law, written to avoid loss of digits near t=0."""
    a = t / tau
    one_minus_q = 2 / (1 + np.exp(p0 / pc))
    y = (1 - one_minus_q) * np.exp(-a)
    gap = -np.expm1(-a) + one_minus_q * np.exp(-a)
    return pc * np.log((1 + y) / gap)


def legendre_chi(x):
    return (spence(1 - x) - spence(1 + x)) / 2


def mean_stress(p0, pc, tau, duration):
    q = np.tanh(p0 / (2 * pc))
    return 2 * pc * tau / duration * (
        legendre_chi(q) - legendre_chi(q * np.exp(-duration / tau)))


def elastic_stress(e):
    return 2 * shear_modulus * (e - e.mean()) + bulk_modulus * e.sum()


def tensor_flow(growth, eta, pc, times, free_surface=True):
    """Integrate three viscous strains without the reduced biaxial law."""
    lame = bulk_modulus - 2 * shear_modulus / 3

    def elastic_strain(viscous):
        e = -growth - viscous
        if free_surface:
            e[2] = -lame * (e[0] + e[1]) / (lame + 2 * shear_modulus)
        return e

    def rate(_, viscous):
        s = elastic_stress(elastic_strain(viscous))
        x = max((s.max() - s.min()) / pc, 1e-12)
        return (s - s.mean()) / (2 * eta) * np.sinh(x) / x

    run = solve_ivp(rate, (0, times[-1]), np.zeros(3), method='Radau',
                    t_eval=times, rtol=1e-8, atol=1e-12)
    assert run.success
    strains = [elastic_strain(v) for v in run.y.T]
    stresses = np.array([elastic_stress(e) for e in strains])
    normal = np.array([e[2] + growth[2] + v[2]
                       for e, v in zip(strains, run.y.T)])
    return stresses, normal


tau_hot = 6 * eta_hot / biaxial
pc_hot, pc_cool = critical_stress(temp_hot), critical_stress(temp_cool)
eta_cool = eta_hot * np.exp(flow_energy_ev * const.e / const.k
                            * (1 / temp_cool - 1 / temp_hot))
tau_cool = 6 * eta_cool / biaxial
duration = (thickness**2 + growth_A * thickness) / growth_B
p_iso = biaxial * iso_strain
p_small = biaxial * small_birth_strain

# Full misfit in a tensor calculation with a numerically mild stress scale
test_pc = 5 * GPA
times = np.array([0, 10, 1000, 7000, 20 * tau_hot])
stress, normal = tensor_flow(np.full(3, iso_strain), eta_hot, test_pc, times)
formula = relaxed_stress(times, p_iso, test_pc, tau_hot)
assert np.allclose(-stress[:, 0], formula, rtol=2e-5, atol=1e-6 * GPA)
assert np.max(np.abs(stress[:, 2])) < 1e-5 * GPA
assert abs(np.exp(normal[-1]) / J - 1) < 1e-5
initial_thickness_ratio = np.exp(normal[0])

# Wholly normal growth is stress-free only if the surface can move
normal_growth = np.array([0, 0, np.log(J)])
free_stress, free_normal = tensor_flow(
    normal_growth, eta_hot, test_pc, np.array([0, 1000.0]))
assert np.max(np.abs(free_stress)) < 1e-5 * GPA
assert abs(np.exp(free_normal[-1]) / J - 1) < 1e-8
locked_stress, _ = tensor_flow(normal_growth, eta_hot, test_pc,
                               np.array([0, 30 * tau_hot]), False)
assert np.ptp(locked_stress[0]) > GPA
assert np.allclose(-locked_stress[-1], bulk_modulus * np.log(J), rtol=1e-5)

# Actual stress scale: the later stress forgets a large birth misfit
sample_time = 500.0
strong, _ = tensor_flow(np.full(3, 0.03), eta_hot, pc_hot,
                        np.array([0, sample_time]))
bound = 2 * pc_hot * np.arctanh(np.exp(-sample_time / tau_hot))
assert -strong[-1, 0] <= bound * (1 + 1e-6)
assert abs(-strong[-1, 0] / bound - 1) < 1e-3
early_law = pc_hot * np.log(2 * tau_hot / sample_time)
assert abs(-strong[-1, 0] / early_law - 1) < 0.01


# Stored energy: relax the normal strain by direct minimization
def stored_energy(g):
    def energy(z):
        e = np.array([-g, -g, z])
        return 0.5 * np.dot(elastic_stress(e), e) / GPA
    return minimize_scalar(energy, bounds=(-0.5, 0.5), method='bounded',
                           options={'xatol': 1e-10}).fun * GPA


for g in (-0.05, 0.02, iso_strain):
    assert abs(stored_energy(g) / (biaxial * g**2) - 1) < 1e-6
energy_ev = stored_energy(iso_strain) * oxide_volume / const.e


# Age averages by quadrature; u**3 resolves the youngest layers
def numerical_mean(p0, pc, tau, slowing=False):
    def integrand(u):
        age = duration * u**3
        weight = 1.0
        if slowing:
            birth = duration - age
            root = np.sqrt(growth_A**2 + 4 * growth_B * birth)
            weight = growth_B / root * duration / thickness
        return relaxed_stress(age, p0, pc, tau) * weight * 3 * u**2
    return quad(integrand, 0, 1, epsabs=1.0, epsrel=1e-9, limit=300)[0]


means = {}
for name, pc, tau in (('hot', pc_hot, tau_hot),
                      ('cool', pc_cool, tau_cool)):
    for birth, p0 in (('iso', p_iso), ('small', p_small)):
        means[name, birth] = mean_stress(p0, pc, tau, duration)
        direct = numerical_mean(p0, pc, tau)
        assert abs(means[name, birth] / direct - 1) < 1e-6
    reduced = numerical_mean(p_iso / 3, pc, tau)
    assert abs(reduced / means[name, 'iso'] - 1) < 1e-3
cool_log_mean = pc_cool * (np.log(2 * tau_cool / duration) + 1)
assert abs(cool_log_mean / means['cool', 'iso'] - 1) < 1e-3

# Neglected effects and parameter sensitivity
slow_iso = numerical_mean(p_iso, pc_hot, tau_hot, True)
slow_small = numerical_mean(p_small, pc_hot, tau_hot, True)
thermal_stress = biaxial * expansion_difference * (temp_hot - room_temp)
half_volume = mean_stress(p_iso, critical_stress(
    temp_cool, activation_volume / 2), tau_cool, duration)
elastic_volume = np.exp(-2 * means['hot', 'iso'] / biaxial
                        * (1 - 2 * poisson) / (1 - poisson))
force = means['hot', 'iso'] * thickness
cells = 2000
z = ((np.arange(cells) + 0.5) / cells - 0.5) * wafer_thickness
dz = wafer_thickness / cells
# Scale the bending unknown to keep the balance matrix well conditioned
zeta = z / wafer_thickness
balance = np.array([[dz * cells, dz * zeta.sum()],
                    [dz * zeta.sum(), dz * np.dot(zeta, zeta)]])
load = force / wafer_modulus * np.array([1.0, 0.5])
membrane, bending = np.linalg.solve(balance, load)
wafer_strain = membrane + bending / 2
assert abs(wafer_strain / (4 * force / wafer_modulus / wafer_thickness)
           - 1) < 1e-5


def show(label, value, unit, digits=4):
    print(f'{label}: {value:.{digits}g} {unit}')


show('Oxide Young modulus, input', young / GPA, 'GPa')
show('Oxide Poisson ratio, input', poisson, '(dimensionless)')
show('Oxide density, input', oxide_density / 1000, 'g/cm3')
show('Oxide molar mass, input', oxide_molar_mass * 1000, 'g/mol')
show('Activation volume, input', activation_volume / NM**3, 'nm3')
show('Hot oxidation temperature', temp_hot, 'K', 6)
show('Cool oxidation temperature', temp_cool, 'K', 6)
show('Hot low-stress viscosity, input', eta_hot, 'Pa s')
show('Viscosity activation energy, input', flow_energy_ev, 'eV')
show('Cool low-stress viscosity', eta_cool, 'Pa s')
show('Silicon volume per atom', silicon_volume / NM**3, 'nm3')
show('Oxide volume per silicon atom', oxide_volume / NM**3, 'nm3')
show('Volume ratio J', J, '(dimensionless)')
show('Isotropic edge expansion', 100 * (J**(1 / 3) - 1), '%')
show('Isotropic logarithmic strain', 100 * iso_strain, '%')
show('Oxide thickness', thickness / NM, 'nm')
show('Silicon consumed', thickness / J / NM, 'nm')
show('Surface rise', thickness * (1 - 1 / J) / NM, 'nm')
show('Growth length A, input', growth_A / NM, 'nm')
show('Parabolic growth constant B, input', growth_B / NM**2, 'nm2/s')
show('Oxidation duration', duration, 's')
show('Biaxial modulus M', biaxial / GPA, 'GPa')
show('Isotropic-birth Kirchhoff compression, extrapolated', p_iso / GPA, 'GPa')
show('Isotropic-birth stored energy, extrapolated', energy_ev, 'eV/Si')
show('Thickness ratio before flow, isotropic birth',
     initial_thickness_ratio, '(dimensionless)')
show('Kirchhoff pressure if all directions are locked',
     bulk_modulus * np.log(J) / GPA, 'GPa')
show('Near-normal birth strain, input', 100 * small_birth_strain, '%')
show('Near-normal birth compression', p_small / GPA, 'GPa')
for name, pc, tau in (('Hot', pc_hot, tau_hot),
                      ('Cool', pc_cool, tau_cool)):
    key = name.lower()
    show(f'{name} stress scale pc', pc / GPA, 'GPa')
    show(f'{name} relaxation time tau', tau, 's')
    for birth, label in (('iso', 'isotropic'), ('small', 'near-normal')):
        p = means[key, birth]
        print(f'{name} {label} mean compression and elastic strain: '
              f'{p / GPA:.4f} GPa; {100 * p / biaxial:.4f} %')
    birth_share = 100 * (1 - small_birth_strain / iso_strain)
    elastic_share = 100 * means[key, 'small'] / p_iso
    flow_share = 100 - birth_share - elastic_share
    print(f'{name} near-normal misfit shares (birth, flow, elastic): '
          f'{birth_share:.3f}, {flow_share:.4f}, {elastic_share:.3f} %')
show('Hot isotropic mean, slowing growth', slow_iso / GPA, 'GPa')
show('Hot near-normal mean, slowing growth', slow_small / GPA, 'GPa')
for factor in (0.1, 10):
    iso = mean_stress(p_iso, pc_hot, tau_hot * factor, duration) / GPA
    small = mean_stress(p_small, pc_hot, tau_hot * factor, duration) / GPA
    print(f'Hot means at viscosity x {factor:g} (isotropic, near-normal): '
          f'{iso:.4f}, {small:.4f} GPa')
show('Cool isotropic mean, half activation volume', half_volume / GPA, 'GPa')
show('Thermal expansion difference, input', expansion_difference * 1e6,
     'ppm/K')
show('Added compression on cooling to 298.15 K', thermal_stress / GPA, 'GPa')
show('Wafer biaxial modulus, input', wafer_modulus / GPA, 'GPa')
show('Wafer thickness, input', wafer_thickness * 1e6, 'um')
show('Wafer surface strain, hot isotropic case', wafer_strain * 1e6, 'ppm')
show('True/Kirchhoff stress difference, hot isotropic',
     100 * (1 / elastic_volume - 1), '%')
print('PASS')
```

It prints:

```
Oxide Young modulus, input: 70 GPa
Oxide Poisson ratio, input: 0.17 (dimensionless)
Oxide density, input: 2.2 g/cm3
Oxide molar mass, input: 60.08 g/mol
Activation volume, input: 0.3 nm3
Hot oxidation temperature: 1273.15 K
Cool oxidation temperature: 1073.15 K
Hot low-stress viscosity, input: 1e+14 Pa s
Viscosity activation energy, input: 5 eV
Cool low-stress viscosity: 4.883e+17 Pa s
Silicon volume per atom: 0.02002 nm3
Oxide volume per silicon atom: 0.04535 nm3
Volume ratio J: 2.265 (dimensionless)
Isotropic edge expansion: 31.32 %
Isotropic logarithmic strain: 27.25 %
Oxide thickness: 500 nm
Silicon consumed: 220.8 nm
Surface rise: 279.2 nm
Growth length A, input: 230 nm
Parabolic growth constant B, input: 80 nm2/s
Oxidation duration: 4563 s
Biaxial modulus M: 84.34 GPa
Isotropic-birth Kirchhoff compression, extrapolated: 22.98 GPa
Isotropic-birth stored energy, extrapolated: 1.772 eV/Si
Thickness ratio before flow, isotropic birth: 1.468 (dimensionless)
Kirchhoff pressure if all directions are locked: 28.9 GPa
Near-normal birth strain, input: 0.4 %
Near-normal birth compression: 0.3373 GPa
Hot stress scale pc: 0.2344 GPa
Hot relaxation time tau: 7114 s
Hot isotropic mean compression and elastic strain: 0.5036 GPa; 0.5971 %
Hot near-normal mean compression and elastic strain: 0.2328 GPa; 0.2761 %
Hot near-normal misfit shares (birth, flow, elastic): 98.532, 0.4549, 1.013 %
Cool stress scale pc: 0.1976 GPa
Cool relaxation time tau: 3.474e+07 s
Cool isotropic mean compression and elastic strain: 2.1002 GPa; 2.4902 %
Cool near-normal mean compression and elastic strain: 0.3373 GPa; 0.4000 %
Cool near-normal misfit shares (birth, flow, elastic): 98.532, 0.0002, 1.468 %
Hot isotropic mean, slowing growth: 0.4382 GPa
Hot near-normal mean, slowing growth: 0.2141 GPa
Hot means at viscosity x 0.1 (isotropic, near-normal): 0.0901, 0.0472 GPa
Hot means at viscosity x 10 (isotropic, near-normal): 1.0406, 0.3231 GPa
Cool isotropic mean, half activation volume: 4.2 GPa
Thermal expansion difference, input: 3 ppm/K
Added compression on cooling to 298.15 K: 0.2467 GPa
Wafer biaxial modulus, input: 180 GPa
Wafer thickness, input: 725 um
Wafer surface strain, hot isotropic case: 7.718 ppm
True/Kirchhoff stress difference, hot isotropic: 0.9541 %
PASS
```
